# Effusion pressure in a Knudsen cell with a finite evaporation coefficient: a numerical check

```python
"""
Result under test: a Knudsen cell with well-mixed vapour obeys
    P_eq / P = 1 + W a / (alpha A)
P      pressure inferred from the effusion rate; P_eq equilibrium pressure
A, a   sample and orifice areas; W transmission probability of the orifice
alpha  evaporation (and condensation) coefficient of the sample
For a finite cylinder the factor is written 1 + (W a/A)(1/alpha + c), where
c measures how unequally the sample and the orifice are struck per unit area;
c = 0 means equal impingement on the two, not perfect mixing. W_A is the
transmission probability of the cell body. All wall re-emission is diffuse (cosine law).
Independent roads: ray tracing, and a diffuse-exchange linear system.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from pyscf.data import elements

rng = np.random.default_rng(12345)


def diffuse_directions(normals):
    """Cosine-law directions: normal plus a random unit vector, normalised."""
    u = rng.normal(size=normals.shape)
    u /= np.linalg.norm(u, axis=1)[:, None]
    d = normals + u
    return d / np.linalg.norm(d, axis=1)[:, None]


def trace_sphere(frac_sample, frac_orifice, alpha, W, sticking, count):
    """Trace evaporated molecules in a unit sphere; areas are fractions of 4 pi.
    Returns P_eq/P and the ratio of impingement rates, sample to orifice."""
    z = -1 + 2 * frac_sample * rng.random(count)
    phi = 2 * np.pi * rng.random(count)
    rho = np.sqrt(1 - z**2)
    x = np.column_stack((rho * np.cos(phi), rho * np.sin(phi), z))
    escaped = hits_sample = hits_orifice = 0
    while len(x):
        d = diffuse_directions(-x)
        x = x - 2 * np.sum(x * d, axis=1)[:, None] * d
        x /= np.linalg.norm(x, axis=1)[:, None]
        on_sample = x[:, 2] < -1 + 2 * frac_sample
        on_orifice = x[:, 2] > 1 - 2 * frac_orifice
        loss = np.where(on_sample, alpha, np.where(on_orifice, W, sticking))
        gone = rng.random(len(x)) < loss
        hits_sample += on_sample.sum()
        hits_orifice += on_orifice.sum()
        escaped += (on_orifice & gone).sum()
        x = x[~gone]
    factor = W * frac_orifice / (alpha * frac_sample * escaped / count)
    uniformity = (hits_sample / frac_sample) / (hits_orifice / frac_orifice)
    return factor, uniformity


def trace_cylinder(height, radius, r_orifice, alpha, W, count):
    """Fraction of evaporated molecules that leave through a central orifice."""
    r = radius * np.sqrt(rng.random(count))
    phi = 2 * np.pi * rng.random(count)
    x = np.column_stack((r * np.cos(phi), r * np.sin(phi), np.zeros(count)))
    normals = np.tile([0.0, 0.0, 1.0], (count, 1))
    escaped = 0
    while len(x):
        d = diffuse_directions(normals)
        qa = d[:, 0]**2 + d[:, 1]**2
        qb = x[:, 0] * d[:, 0] + x[:, 1] * d[:, 1]
        qc = np.minimum(x[:, 0]**2 + x[:, 1]**2 - radius**2, 0)
        t_side = (-qb + np.sqrt(qb**2 - qa * qc)) / qa
        t_end = np.where(d[:, 2] > 0, height - x[:, 2], -x[:, 2]) / d[:, 2]
        side = t_side < t_end
        top = ~side & (d[:, 2] > 0)
        bottom = ~side & ~top
        x = x + np.minimum(t_side, t_end)[:, None] * d
        x[top, 2] = height
        x[bottom, 2] = 0
        r = np.hypot(x[:, 0], x[:, 1])
        x[side, :2] *= (radius / r[side])[:, None]
        normals = np.zeros_like(x)
        normals[side, :2] = -x[side, :2] / radius
        normals[top, 2] = -1
        normals[bottom, 2] = 1
        hole = top & (r <= r_orifice)
        loss = np.where(bottom, alpha, np.where(hole, W, 0.0))
        gone = rng.random(len(x)) < loss
        escaped += (hole & gone).sum()
        x, normals = x[~gone], normals[~gone]
    return escaped / count


def disc_exchange(r1, r2, h):
    """Area times view factor for two coaxial discs a distance h apart."""
    root = np.sqrt(((r1 - r2)**2 + h**2) * ((r1 + r2)**2 + h**2))
    return np.pi / 2 * (r1**2 + r2**2 + h**2 - root)


def second_difference(g):
    return np.diff(np.diff(g, axis=0), axis=1)


def solve_cylinder(height, radius, r_orifice, alpha, W, sticking=0.0, n=24):
    """P/P_eq at the orifice from diffuse exchange between finite rings."""
    rb = np.linspace(0, radius, n + 1)
    rl = np.unique(np.concatenate((np.linspace(0, r_orifice, n // 2 + 1),
                                   np.linspace(r_orifice, radius, n + 1))))
    z = np.linspace(0, height, 2 * n + 1)
    bl = second_difference(disc_exchange(rb[:, None], rl[None, :], height))
    bs = -second_difference(disc_exchange(rb[:, None], radius, z[None, :]))
    ls = second_difference(
        disc_exchange(rl[:, None], radius, height - z[None, :]))
    ss = -second_difference(
        disc_exchange(radius, radius, z[:, None] - z[None, :]))
    area_b, area_l = np.pi * np.diff(rb**2), np.pi * np.diff(rl**2)
    area_s = 2 * np.pi * radius * np.diff(z)
    ss += np.diag(area_s)
    nb, nl, ns = len(area_b), len(area_l), len(area_s)
    exchange = np.block([[np.zeros((nb, nb)), bl, bs],
                         [bl.T, np.zeros((nl, nl)), ls],
                         [bs.T, ls.T, ss]])
    areas = np.concatenate((area_b, area_l, area_s))
    assert np.allclose(exchange.sum(axis=1), areas, rtol=1e-7)
    view = exchange / areas[:, None]
    hole = rl[1:] <= r_orifice * (1 + 1e-12)
    absorb = np.concatenate((np.full(nb, alpha), np.where(hole, W, 0.0),
                             np.full(ns, sticking)))
    source = np.concatenate((np.full(nb, alpha), np.zeros(nl + ns)))
    outgoing = np.linalg.solve(
        np.eye(len(areas)) - (1 - absorb)[:, None] * view, source)
    incident = (view @ outgoing)[nb:nb + nl]
    return np.average(incident[hole], weights=area_l[hole])


def transmission(length, radius):
    """Transmission of a tube: black entrance disc, fully open exit disc."""
    return solve_cylinder(length, radius, radius, 1.0, 1.0)


def mixing_constant(factor, open_ratio, alpha):
    return (factor - 1) / open_ratio - 1 / alpha


# ---- example inputs (SI inside the program) --------------------------------
T = 1600.0
P_eq = 5e-5 * const.torr
alpha = 0.5
mass = elements.MASSES[elements.charge('Si')] * const.atomic_mass
mm = 1e-3
R_cell, L_cell, lid = 6 * mm, 12 * mm, 0.5 * mm
A = np.pi * R_cell**2
kT = const.k * T

# ---- impingement rate from the Maxwell distribution ------------------------
v_scale = np.sqrt(2 * kT / mass)
integral = quad(lambda u: u * np.exp(-u**2) / np.sqrt(np.pi), 0, np.inf)[0]
J_quad = P_eq / kT * v_scale * integral
J_eq = P_eq / np.sqrt(2 * np.pi * mass * kT)
assert abs(J_quad / J_eq - 1) < 1e-8

# ---- well-mixed law by ray tracing in a sphere -----------------------------
fs, fo, al, Wt = 0.20, 0.05, 0.30, 0.80
sphere, uniform = trace_sphere(fs, fo, al, Wt, 0.0, 200000)
sphere_law = 1 + Wt * fo / (al * fs)
assert abs(sphere / sphere_law - 1) < 0.015     # about five standard errors
assert abs(uniform - 1) < 0.025
stick = 0.05
sphere_s, _ = trace_sphere(fs, fo, al, Wt, stick, 200000)
sphere_s_law = 1 + (Wt * fo + stick * (1 - fs - fo)) / (al * fs)
assert abs(sphere_s / sphere_s_law - 1) < 0.02

# ---- exchange solution against ray tracing in a cylinder -------------------
f_trace = trace_cylinder(1.5, 1.0, 0.6, 0.4, 1.0, 200000)
f_solve = solve_cylinder(1.5, 1.0, 0.6, 0.4, 1.0) * 0.6**2 / 0.4
assert abs(f_trace - f_solve) < 0.006          # sampling error near 0.001
tube_trace = trace_cylinder(0.5, 1.0, 1.0, 1.0, 1.0, 200000)
tube_solve = transmission(0.5, 1.0)
assert abs(tube_trace - tube_solve) < 0.005

# ---- finite-cell relation with a finely perforated lid ---------------------
open_ratio = 0.02
perforated = []
for h in (0.5, 2.0, 6.0):
    factor = 1 / solve_cylinder(h, 1.0, 1.0, alpha, open_ratio)
    c_num = mixing_constant(factor, open_ratio, alpha)
    W_A = transmission(h, 1.0)
    c_law = 1 / W_A - 2
    assert abs(c_num - c_law) < 0.10           # lateral variation is left out
    perforated.append((h / 2, W_A, c_num, c_law))
shallow = 1 / solve_cylinder(0.01, 1.0, 1.0, alpha, open_ratio)
c_shallow = mixing_constant(shallow, open_ratio, alpha)
assert abs(c_shallow + 1) < 0.03

# ---- silicon cell with three orifices --------------------------------------
rows = []
for diameter in (1 * mm, 2 * mm, 3 * mm):
    r = diameter / 2
    W = transmission(lid, r)
    Wa = W * np.pi * r**2
    P_simple = P_eq / (1 + Wa / (alpha * A))
    P_full = P_eq * solve_cylinder(L_cell, R_cell, r, alpha, W)
    rows.append((diameter, W, Wa, P_simple, P_full))
Wa_all = np.array([row[2] for row in rows])
P_all = np.array([row[4] for row in rows])
slope, intercept = np.polyfit(Wa_all / A, 1 / P_all, 1)
P_extrap = 1 / intercept
alpha_app = intercept / slope
assert abs(P_extrap / P_eq - 1) < 0.01

d2, W2, Wa2, P2_simple, P2_full = rows[1]
c_central = []
for ratio in (0.25, 1.0, 3.0):
    factor = 1 / solve_cylinder(ratio * 2 * R_cell, R_cell, d2 / 2, alpha, W2)
    c_central.append((ratio, mixing_constant(factor, Wa2 / A, alpha)))
assert c_central[0][1] < c_central[1][1] < c_central[2][1]
assert abs(c_central[1][1]) < 1
coarse = solve_cylinder(L_cell, R_cell, d2 / 2, alpha, W2, n=12)
assert abs(coarse * P_eq / P2_full - 1) < 1e-3
assert abs(1 / alpha_app - 1 / alpha - c_central[1][1]) < 0.15

# ---- sizes of some neglected effects ---------------------------------------
# Radiation lost through the orifice is not included; it can cool the sample
# surface far more than evaporation does.
diameter_collision = 4 * const.angstrom
free_path = kT / (np.sqrt(2) * np.pi * diameter_collision**2 * P_eq)
assert free_path > 10 * L_cell
H_sub, emissivity = 4.6 * const.eV, 0.6
J2 = P2_full / np.sqrt(2 * np.pi * mass * kT)
cooling = J2 * Wa2 / A * H_sub / (4 * emissivity * const.sigma * T**3)
cooling_effect = H_sub / (kT * T) * cooling
T_error = 5.0
T_effect = np.exp(H_sub / const.k * (1 / T - 1 / (T + T_error))) - 1
dimer = 0.01
dimer_effect = (1 - dimer) + dimer * np.sqrt(2) - 1
s_wall = 1e-3
P_stick = P_eq * solve_cylinder(L_cell, R_cell, d2 / 2, alpha, W2, s_wall)
stick_effect = P_stick / P2_full - 1

torr = const.torr
print(f"Temperature: {T:.0f} K;  k_B T: {kT/const.eV:.4f} eV")
print(f"Silicon atomic mass: {mass/const.atomic_mass:.3f} u")
print(f"Equilibrium pressure (rough input): {P_eq/torr:.2e} Torr")
print(f"Evaporation coefficient (assumed): {alpha:.2f}")
print(f"Cell diameter, height: {2*R_cell/mm:.0f}, {L_cell/mm:.0f} mm")
print(f"Lid thickness: {lid/mm:.1f} mm;  sample area: {A/mm**2:.2f} mm2")
print(f"Equilibrium impingement rate: {J_eq*1e-4:.3e} cm^-2 s^-1")
print(f"Impingement, quadrature/formula: {J_quad/J_eq:.8f}")
print(f"Sphere inputs A/S, a/S, alpha, W: {fs}, {fo}, {al}, {Wt}")
print(f"Sphere P_eq/P, traced and law: {sphere:.3f}, {sphere_law:.3f}")
print(f"Sphere impingement, sample/orifice: {uniform:.3f}")
print(f"Sphere wall sticking probability: {stick:.2f}")
print(f"  P_eq/P, traced and law: {sphere_s:.3f}, {sphere_s_law:.3f}")
print("Cylinder test: height/radius 1.5, orifice/radius 0.6, alpha 0.4")
print(f"  escape fraction, traced, solved: {f_trace:.4f}, {f_solve:.4f}")
print("Tube test: length/radius 0.5")
print(f"  transmission, traced, solved: {tube_trace:.4f}, {tube_solve:.4f}")
print(f"Perforated lid, W a/A = {open_ratio}, alpha = {alpha}:")
for ratio, W_A, c_num, c_law in perforated:
    print(f"  height/diameter {ratio:.2f}: W_A {W_A:.4f}, "
          f"c solved {c_num:.3f}, 1/W_A-2 {c_law:.3f}")
print(f"  height/diameter 0.005: c solved {c_shallow:.3f}")
print("Silicon cell, single central orifice:")
for d, W, Wa, ps, pf in rows:
    print(f"  width {d/mm:.0f} mm: W {W:.4f}, W a {Wa/mm**2:.3f} mm2, "
          f"Wa/(alpha A) {Wa/(alpha*A):.4f}")
    print(f"    P simple {ps/torr:.4e}, P cylinder {pf/torr:.4e} Torr")
print(f"Extrapolated equilibrium pressure: {P_extrap/torr:.4e} Torr")
print(f"Apparent alpha from slope: {alpha_app:.3f}")
print("Central 2 mm orifice, c against height/diameter:")
for ratio, c in c_central:
    print(f"  {ratio:.2f}: c = {c:.3f}")
print("P_eq/P for the 2 mm orifice, simple and cylinder:")
for test_alpha in (1.0, 0.5, 0.05):
    simple = 1 + Wa2 / (test_alpha * A)
    full = 1 / solve_cylinder(L_cell, R_cell, d2 / 2, test_alpha, W2)
    print(f"  alpha {test_alpha:.2f}: {simple:.4f}, {full:.4f}")
print(f"Mass loss, 2 mm orifice: {J2*Wa2*mass*3600*1e9:.2f} microgram/h")
print(f"Collision diameter (rough): {diameter_collision/const.angstrom:.1f} "
      f"angstrom;  mean free path: {free_path:.2f} m")
print(f"Sublimation energy (rough): {H_sub/const.eV:.1f} eV; "
      f"emissivity (rough): {emissivity:.1f}")
print(f"Evaporative cooling: {cooling:.2e} K; "
      f"P_eq lowered by {100*cooling_effect:.1e} %")
print(f"Temperature error {T_error:.0f} K changes P_eq by "
      f"{100*T_effect:.1f} %")
print(f"Dimer pressure share {100*dimer:.0f} % changes P by "
      f"{100*dimer_effect:.2f} %")
print(f"Side-wall sticking {s_wall:.3f} changes P by "
      f"{100*stick_effect:.2f} %")
print("ALL CHECKS PASSED")
```

Printed output:

```
Temperature: 1600 K;  k_B T: 0.1379 eV
Silicon atomic mass: 28.085 u
Equilibrium pressure (rough input): 5.00e-05 Torr
Evaporation coefficient (assumed): 0.50
Cell diameter, height: 12, 12 mm
Lid thickness: 0.5 mm;  sample area: 113.10 mm2
Equilibrium impingement rate: 8.286e+15 cm^-2 s^-1
Impingement, quadrature/formula: 1.00000000
Sphere inputs A/S, a/S, alpha, W: 0.2, 0.05, 0.3, 0.8
Sphere P_eq/P, traced and law: 1.675, 1.667
Sphere impingement, sample/orifice: 1.006
Sphere wall sticking probability: 0.05
  P_eq/P, traced and law: 2.281, 2.292
Cylinder test: height/radius 1.5, orifice/radius 0.6, alpha 0.4
  escape fraction, traced, solved: 0.5105, 0.5113
Tube test: length/radius 0.5
  transmission, traced, solved: 0.8014, 0.8013
Perforated lid, W a/A = 0.02, alpha = 0.5:
  height/diameter 0.25: W_A 0.8013, c solved -0.740, 1/W_A-2 -0.752
  height/diameter 1.00: W_A 0.5143, c solved -0.046, 1/W_A-2 -0.055
  height/diameter 3.00: W_A 0.2757, c solved 1.635, 1/W_A-2 1.627
  height/diameter 0.005: c solved -0.995
Silicon cell, single central orifice:
  width 1 mm: W 0.6720, W a 0.528 mm2, Wa/(alpha A) 0.0093
    P simple 4.9538e-05, P cylinder 4.9585e-05 Torr
  width 2 mm: W 0.8013, W a 2.517 mm2, Wa/(alpha A) 0.0445
    P simple 4.7869e-05, P cylinder 4.8076e-05 Torr
  width 3 mm: W 0.8576, W a 6.062 mm2, Wa/(alpha A) 0.1072
    P simple 4.5159e-05, P cylinder 4.5595e-05 Torr
Extrapolated equilibrium pressure: 5.0004e-05 Torr
Apparent alpha from slope: 0.554
Central 2 mm orifice, c against height/diameter:
  0.25: c = -0.636
  1.00: c = -0.202
  3.00: c = 1.500
P_eq/P for the 2 mm orifice, simple and cylinder:
  alpha 1.00: 1.0223, 1.0177
  alpha 0.50: 1.0445, 1.0400
  alpha 0.05: 1.4452, 1.4407
Mass loss, 2 mm orifice: 33.67 microgram/h
Collision diameter (rough): 4.0 angstrom;  mean free path: 4.66 m
Sublimation energy (rough): 4.6 eV; emissivity (rough): 0.6
Evaporative cooling: 2.34e-03 K; P_eq lowered by 4.9e-03 %
Temperature error 5 K changes P_eq by 11.0 %
Dimer pressure share 1 % changes P by 0.41 %
Side-wall sticking 0.001 changes P by -0.73 %
ALL CHECKS PASSED
```
